# Zero-Energy Tunnelling Exponents for Three Source-Drain Barrier Shapes: test program

```python
"""Zero-energy WKB exponents of barriers with equal height U0 and base L.

Result under test: S = integral sqrt(2 m U(x))/hbar dx = c * S0, where
S0 = L sqrt(2 m U0)/hbar and c = 1 (rectangle), pi/4 (parabola),
2/3 (triangle, any peak position). The transmission factor is exp(-2 S).
Symbols: s = x/L, v(s) = U/U0, eps = E/U0, E measured from the source edge.
The wave solver uses flat leads at zero potential on both sides.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def rectangle(s):
    return 1.0


def parabola(s):
    return 4.0 * s * (1.0 - s)


def triangle(s, peak=0.5):
    return s / peak if s < peak else (1.0 - s) / (1.0 - peak)


shapes = {"rectangle": rectangle, "parabola": parabola, "triangle": triangle}
coefficient = {"rectangle": 1.0, "parabola": np.pi / 4, "triangle": 2.0 / 3}
energy_power = {"rectangle": 0.5, "parabola": 1.0, "triangle": 1.5}


def shape_integral(squared_decay, split=0.5):
    """Integral over the base of sqrt(squared_decay), zero where negative."""
    def integrand(s):
        return np.sqrt(max(squared_decay(s), 0.0))
    left = quad(integrand, 0.0, split, limit=400)[0]
    right = quad(integrand, split, 1.0, limit=400)[0]
    return left + right


def log_transmission(v, action, eps):
    """ln T from the Schroedinger equation psi'' = action^2 (v - eps) psi."""
    k = action * np.sqrt(eps)

    def rhs(s, y):
        return [y[1], action**2 * (v(s) - eps) * y[0]]

    sol = solve_ivp(rhs, (1.0, 0.0), np.array([1.0, 1j * k], dtype=complex),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    psi, slope = sol.y[:, -1]
    incident = 0.5 * (psi + slope / (1j * k))
    return -2.0 * np.log(abs(incident))


# Example parameters (round values)
mass_ratio = 0.2
height = 0.3            # eV
length = 6.0            # nm
temperature = 300.0     # K
fermi = 0.05            # eV above the source band edge
drain_drop = 0.1        # eV, linear along the base
nonparabolicity = 0.5   # 1/eV
heavy_ratio = 0.9
gap = 1.1               # eV
kT = const.k * temperature / const.e


def decay_per_nm(energy_below_band, ratio):
    joule = energy_below_band * const.e
    return np.sqrt(2 * ratio * const.m_e * joule) / const.hbar * 1e-9


k0 = decay_per_nm(height, mass_ratio)
S0 = k0 * length
eps_f = fermi / height

# Shape coefficients at zero and at finite energy, from the definition
measured = {}
finite = {}
for name, v in shapes.items():
    measured[name] = shape_integral(v)
    assert abs(measured[name] - coefficient[name]) < 1e-7
    for eps in (0.05, eps_f, 0.6):
        value = shape_integral(lambda s: v(s) - eps)
        law = coefficient[name] * (1 - eps) ** energy_power[name]
        assert abs(value - law) < 1e-5   # quadrature across turning points
        if eps == eps_f:
            finite[name] = value
for peak in (0.1, 0.3, 0.9):
    skewed = shape_integral(lambda s: triangle(s, peak), split=peak)
    assert abs(skewed - 2.0 / 3) < 1e-7
for s in np.linspace(0, 1, 101):
    assert 1 + 1e-12 >= parabola(s) >= triangle(s) - 1e-12

# Wave solver against the closed rectangular transmission
for eps in (0.02, 0.4):
    sinh2 = np.sinh(S0 * np.sqrt(1 - eps)) ** 2
    closed = -np.log(1 + sinh2 / (4 * eps * (1 - eps)))
    assert abs(log_transmission(rectangle, S0, eps) - closed) < 1e-5

# Exponential law for long barriers, and T proportional to E at fixed L.
# Tolerance 0.004: for the parabola and the triangle the prefactor grows about
# as a power of the length, which lowers the slope between actions 100 and 200
# by an amount of order ln(2)/200. For the rectangle it is constant.
growth = {}
energy_ratio = {}
for name, v in shapes.items():
    short = log_transmission(v, 100.0, 1e-4)
    long = log_transmission(v, 200.0, 1e-4)
    growth[name] = (short - long) / 200.0
    assert abs(growth[name] - coefficient[name]) < 0.004
    energy_ratio[name] = np.exp(log_transmission(v, S0, 1e-5)
                                - log_transmission(v, S0, 1e-6))
    assert abs(energy_ratio[name] - 10) < 0.1

# Lengths where exp(-2S) equals exp(-U0/kT), checked in physical units
equal_length = {}
for name, v in shapes.items():
    equal_length[name] = height / (2 * kT * k0 * coefficient[name])
    size = equal_length[name]
    exponent = 2 * quad(lambda x: decay_per_nm(
        height * max(v(x / size), 0.0), mass_ratio), 0, size,
        points=[size / 2], limit=400)[0]
    assert abs(exponent - height / kT) < 1e-5

# Drain drop, nonparabolic band
tilted = {}
bent = {}
for name, v in shapes.items():
    tilted[name] = shape_integral(lambda s: v(s) - drain_drop / height * s)
    bent[name] = shape_integral(
        lambda s: v(s) * (1 - nonparabolicity * height * v(s)))
f_tilt = 1 - drain_drop / (4 * height)
assert abs(tilted["parabola"] - np.pi / 4 * f_tilt**2) < 1e-5


def source_flux(v, nodes):
    """Integral of T(E) times Fermi occupation, below and above the top."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    parts = []
    for low, high in ((0.0, height), (height, height + 12 * kT)):
        energies = low + (high - low) * (x + 1) / 2
        occupation = 1 / (1 + np.exp((energies - fermi) / kT))
        trans = np.array([np.exp(log_transmission(v, S0, e / height))
                          for e in energies])
        parts.append((high - low) / 2 * np.sum(w * trans * occupation))
    return parts


flux = {}
for name, v in shapes.items():
    coarse = source_flux(v, 20)
    flux[name] = source_flux(v, 30)
    assert np.allclose(coarse, flux[name], rtol=0.01, atol=0)

print(f"mass {mass_ratio} m_e; height {height} eV; base {length} nm")
print(f"temperature {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"k0 = {k0:.4f} 1/nm; S0 = {S0:.4f}")
print(f"thermal exponent U0/kT = {height / kT:.3f}; "
      f"factor = {np.exp(-height / kT):.3e}")
print("Zero energy: c by quadrature, S, 2S, exp(-2S)")
for name in shapes:
    S = measured[name] * S0
    print(f"  {name}: {measured[name]:.6f}, {S:.3f}, {2 * S:.3f}, "
          f"{np.exp(-2 * S):.3e}")
rect_factor = np.exp(-2 * measured["rectangle"] * S0)
print("exp(-2S) relative to rectangle:")
for name in ("parabola", "triangle"):
    print(f"  {name}: {np.exp(-2 * measured[name] * S0) / rect_factor:.1f}")
print("Base length where exp(-2S) = exp(-U0/kT), nm:")
for name in shapes:
    print(f"  {name}: {equal_length[name]:.3f}")
print("Wave equation: slope of -ln T against 2*S0 (S0 100 to 200, eps 1e-4)")
for name in shapes:
    print(f"  {name}: {growth[name]:.4f}; T(eps=1e-5)/T(eps=1e-6) = "
          f"{energy_ratio[name]:.3f}")
print(f"At E = {fermi} eV: c, c/c_rect, WKB exp(-2S), wave-equation T")
for name, v in shapes.items():
    print(f"  {name}: {finite[name]:.4f}, "
          f"{finite[name] / finite['rectangle']:.4f}, "
          f"{np.exp(-2 * finite[name] * S0):.3e}, "
          f"{np.exp(log_transmission(v, S0, eps_f)):.3e}")
print("Source flux integral below top, above top (eV), ratio below/above")
for name in shapes:
    below, above = flux[name]
    print(f"  {name}: {below:.3e}, {above:.3e}, {below / above:.3f}")
print(f"c with drain drop {drain_drop} eV; c with nonparabolicity "
      f"{nonparabolicity} 1/eV")
for name in shapes:
    print(f"  {name}: {tilted[name]:.4f}; {bent[name]:.4f}")
print(f"tilted parabola: f = {f_tilt:.4f}, f^2 = {f_tilt**2:.4f}")
heavy_scale = decay_per_nm(height, heavy_ratio) / k0
heavy_2S = 2 * measured["parabola"] * S0 * heavy_scale
print(f"heavy mass {heavy_ratio} m_e: exponent factor {heavy_scale:.3f}; "
      f"parabola 2S = {heavy_2S:.2f}, exp(-2S) = {np.exp(-heavy_2S):.2e}")
# 1 V/nm = 10 MV/cm
print(f"peak field: triangle {10 * 2 * height / length:.2f} MV/cm; "
      f"parabola {10 * 4 * height / length:.2f} MV/cm")
print(f"gap {gap} eV minus (height + drain drop) = "
      f"{gap - height - drain_drop:.2f} eV")
print("OK")
```

Printed output:

```
mass 0.2 m_e; height 0.3 eV; base 6.0 nm
temperature 300 K; kT = 0.02585 eV
k0 = 1.2549 1/nm; S0 = 7.5295
thermal exponent U0/kT = 11.605; factor = 9.125e-06
Zero energy: c by quadrature, S, 2S, exp(-2S)
  rectangle: 1.000000, 7.529, 15.059, 2.884e-07
  parabola: 0.785398, 5.914, 11.827, 7.303e-06
  triangle: 0.666667, 5.020, 10.039, 4.365e-05
exp(-2S) relative to rectangle:
  parabola: 25.3
  triangle: 151.4
Base length where exp(-2S) = exp(-U0/kT), nm:
  rectangle: 4.624
  parabola: 5.887
  triangle: 6.935
Wave equation: slope of -ln T against 2*S0 (S0 100 to 200, eps 1e-4)
  rectangle: 0.9999; T(eps=1e-5)/T(eps=1e-6) = 10.001
  parabola: 0.7831; T(eps=1e-5)/T(eps=1e-6) = 10.001
  triangle: 0.6643; T(eps=1e-5)/T(eps=1e-6) = 10.001
At E = 0.05 eV: c, c/c_rect, WKB exp(-2S), wave-equation T
  rectangle: 0.9129, 1.0000, 1.071e-06, 2.380e-06
  parabola: 0.6545, 0.7170, 5.243e-05, 1.401e-04
  triangle: 0.5072, 0.5556, 4.822e-04, 1.149e-03
Source flux integral below top, above top (eV), ratio below/above
  rectangle: 5.407e-07, 5.996e-07, 0.902
  parabola: 1.898e-05, 1.063e-06, 17.861
  triangle: 1.363e-04, 1.381e-06, 98.702
c with drain drop 0.1 eV; c with nonparabolicity 0.5 1/eV
  rectangle: 0.9113; 0.9220
  parabola: 0.6600; 0.7397
  triangle: 0.5216; 0.6358
tilted parabola: f = 0.9167, f^2 = 0.8403
heavy mass 0.9 m_e: exponent factor 2.121; parabola 2S = 25.09, exp(-2S) = 1.27e-11
peak field: triangle 1.00 MV/cm; parabola 2.00 MV/cm
gap 1.1 eV minus (height + drain drop) = 0.70 eV
OK
```
